# Bracketed Newton Solution for Neutral Dopant Clusters in Equilibrium: test program

```python
"""Equilibrium of free donor ions with neutral donor-vacancy clusters.
Result under test: total = c + sum_m m K_m (c n)^m has one positive root c, and
ln(total) is increasing and convex in x = ln c, so bracketed Newton is safe.
c: free ions, n: electrons, p: holes, n - p = c, n p = ni^2 (all in cm^-3).
K_m = Ns g_m exp(B_m/tau) / (Ns Nc)^m ; B_m: energy released on clustering (eV);
g_m: ways to choose m of the 4 neighbours of a vacancy; tau = k_B T.
Densities of states and screening are evaluated in atomic units."""
from itertools import combinations, product
from math import comb
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, logsumexp

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
KB = const.k / const.e
# Rough host values for hot silicon and round model energies
TEMP, TOTAL, SITES, GAP = 1100.0, 5e20, 5e22, 0.8
MASS_E, MASS_H, MASS_DONOR, EPS = 1.1, 1.0, 0.26, 11.7
BIND = np.array([-0.6, 0.2, 0.9, 1.7])
WAYS = np.array([comb(4, m) for m in range(1, 5)])
SIZES = np.arange(1, 5)


def band_density(mass, temp):
    return 2 * (mass * KB * temp / HARTREE / (2 * np.pi))**1.5 / BOHR_CM**3


def setup(temp=TEMP, gap=GAP, bind=BIND):
    tau = KB * temp
    nc, nv = band_density(MASS_E, temp), band_density(MASS_H, temp)
    ln_ni = 0.5 * np.log(nc * nv) - gap / (2 * tau)
    ln_k = np.log(SITES * WAYS) + bind / tau - SIZES * np.log(SITES * nc)
    return ln_ni, ln_k


def ln_total(x, ln_ni, ln_k):
    """ln(total), its first and second x-derivatives, donor shares."""
    m = np.arange(1, len(ln_k) + 1)
    t = 0.5 * np.exp(x - ln_ni)
    ln_n = ln_ni + np.arcsinh(t)
    s = t / np.hypot(1, t)
    terms = np.concatenate(([x], np.log(m) + ln_k + m * (x + ln_n)))
    value = logsumexp(terms)
    share = np.exp(terms - value)
    slopes = np.concatenate(([1.0], m * (1 + s)))
    mean = share @ slopes
    curvature = share @ (slopes - mean)**2 + (share[1:] @ m) * s * (1 - s*s)
    return value, mean, curvature, share


def solve(ln_ct, ln_ni, ln_k, from_left=False):
    """Bracketed Newton; returns root, iterates, bisections, bracket."""
    excess = ln_total(ln_ct, ln_ni, ln_k)[0] - ln_ct
    lo = ln_ct - excess - 1e-12
    hi = ln_ct - excess / (2 * len(ln_k)) + 1e-12
    bracket = (lo, hi)
    x, history, bisections = (lo if from_left else hi), [], 0
    for _ in range(200):
        value, slope = ln_total(x, ln_ni, ln_k)[:2]
        residual = value - ln_ct
        history.append((x, residual))
        step = -residual / slope
        if abs(step) < 1e-12:
            return x + step, history, bisections, bracket
        if residual > 0:
            hi = x
        else:
            lo = x
        x = x + step
        if not lo <= x <= hi:
            x, bisections = 0.5 * (lo + hi), bisections + 1
    raise RuntimeError("no convergence")


def electron_poly(ct, ni, k):
    """Polynomial in n obtained by eliminating c, with exact rationals."""
    z = sp.Symbol("z")
    r = sp.Rational
    q = z**2 - r(ni)**2
    expr = q - r(ct) * z + z * sum((i + 1) * r(v) * q**(i + 1)
                                  for i, v in enumerate(k))
    return sp.Poly(sp.expand(expr), z, domain="QQ")


def check_root(poly, c, ni):
    """Exact count of roots with n > ni, and exact sign change around c."""
    assert poly.count_roots(sp.Rational(ni), None) == 1
    ends = [cc / 2 + np.hypot(cc / 2, ni) for cc in (c*(1-1e-8), c*(1+1e-8))]
    signs = [poly.eval(sp.Rational(float(v))) for v in ends]
    assert signs[0] < 0 < signs[1]


# Count cluster placements on a periodic diamond lattice
base = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
base += [tuple(v + 1 for v in b) for b in base]
atoms = np.array([np.array(b) + 4 * np.array(shift)
                  for b in base for shift in product(range(2), repeat=3)])
delta = (atoms[:, None] - atoms[None] + 4) % 8 - 4
near = (delta**2).sum(axis=2) == 3
for m in SIZES:
    placed = {(i, q) for i in range(len(atoms))
              for q in combinations(np.flatnonzero(near[i]), int(m))}
    assert len(placed) == len(atoms) * WAYS[m - 1]

tau = KB * TEMP
tau_au = tau / HARTREE
nc, nv = band_density(MASS_E, TEMP), band_density(MASS_H, TEMP)


def fermi_density(eta, mass=MASS_E):
    """Carriers from the density of states, energy = tau u^2."""
    f = lambda u: (mass**1.5 * np.sqrt(2 * tau_au) * u / np.pi**2
                   * expit(eta - u*u) * 2 * tau_au * u)
    return quad(f, 0, 10, epsabs=0, epsrel=1e-10)[0] / BOHR_CM**3


for mass, dens in ((MASS_E, nc), (MASS_H, nv)):
    # The remaining difference is the Fermi correction, of order exp(-14)
    assert abs(fermi_density(-14, mass) / (dens * np.exp(-14)) - 1) < 1e-6

# Main solution
ln_ni, ln_k = setup()
ni, ln_ct = np.exp(ln_ni), np.log(TOTAL)
x_root, history, bisections, bracket = solve(ln_ct, ln_ni, ln_k)
c = np.exp(x_root)
n = c / 2 + np.hypot(c / 2, ni)
p = ni**2 / n
value, slope, curvature, share = ln_total(x_root, ln_ni, ln_k)
clusters = share[1:] * TOTAL / SIZES
assert bisections == 0
assert all(a[0] > b[0] - 1e-12 for a, b in zip(history, history[1:]))

# Free energy per tau and volume, in units of 1e20 cm^-3, without mass action
UNIT = 1e20


def free_energy(v):
    cl, holes = v[:4], v[4]
    ions = TOTAL / UNIT - SIZES @ cl
    el = ions + holes
    return (np.sum(cl * (np.log(cl * UNIT / (SITES * WAYS)) - 1 - BIND / tau))
            + ions * (np.log(ions * UNIT / SITES) - 1)
            + el * (np.log(el * UNIT / nc) - 1)
            + holes * (np.log(holes * UNIT / nv) - 1 + GAP / tau))


state = np.append(clusters, p) / UNIT
forces = []
for i in range(5):
    d = np.zeros(5)
    d[i] = 1e-4 * state[i]
    forces.append((free_energy(state + d) - free_energy(state - d)) / (2*d[i]))
# Rounding of the free energy divided by the smallest step limits this test
assert max(map(abs, forces)) < 1e-5
rng = np.random.default_rng(4)
for _ in range(50):
    assert free_energy(state * np.exp(0.05 * rng.normal(size=5))) \
        > free_energy(state)

# Exact root count for the example, then random models with total = 1
k_scaled = np.exp(ln_k + (2 * SIZES - 1) * np.log(UNIT))
poly = electron_poly(TOTAL / UNIT, float(ni / UNIT), [float(v) for v in k_scaled])
check_root(poly, c / UNIT, float(ni / UNIT))
real_roots = poly.count_roots()
for trial in range(200):
    top = 1 + trial % 4
    r_ni = rng.uniform(np.log(1e-3), np.log(3))
    r_k = rng.uniform(-5, 8, top)
    root, _, bis, (lo, hi) = solve(0.0, r_ni, r_k)
    assert bis == 0 and lo <= root + 1e-12 and root <= hi + 1e-12
    assert abs(solve(0.0, r_ni, r_k, from_left=True)[0] - root) < 1e-10
    if trial < 12:
        check_root(electron_poly(1, float(np.exp(r_ni)), [float(v) for v in
                   np.exp(r_k)]), float(np.exp(root)), float(np.exp(r_ni)))
    x = root + rng.uniform(-4, 4)
    val, g1, g2, _ = ln_total(x, r_ni, r_k)
    h = 1e-4
    up, down = ln_total(x + h, r_ni, r_k), ln_total(x - h, r_ni, r_k)
    assert abs((up[0] - down[0]) / (2*h) - g1) < 1e-6
    assert abs((up[1] - down[1]) / (2*h) - g2) < 1e-5
    assert 1 <= g1 + 1e-12 and g1 <= 2 * top + 1e-12 and g2 > 0
    image = x - val / g1
    assert image >= root - 1e-11
    if x > root:
        assert image - root <= (1 - 1 / (2 * top)) * (x - root) + 1e-11


def count_steps(log_residual):
    x = ln_ct
    for steps in range(1, 200):
        val, g1 = ln_total(x, ln_ni, ln_k)[:2]
        r = val - ln_ct
        step = -(r if log_residual else -np.expm1(-r)) / g1
        x += step
        if abs(step) < 1e-12:
            assert abs(x - x_root) < 1e-10
            return steps
    raise RuntimeError("no convergence")


steps_log, steps_plain = count_steps(True), count_steps(False)
assert steps_log < steps_plain

# Responses to total density and to cluster energies
h = 1e-4
response = (solve(ln_ct + h, ln_ni, ln_k)[0]
            - solve(ln_ct - h, ln_ni, ln_k)[0]) / (2*h)
assert abs(response - 1 / slope) < 1e-6
sens = -share[1:] / (tau * slope)
for i in range(4):
    d = np.eye(4)[i] * 1e-4
    fd = (solve(ln_ct, *setup(bind=BIND + d))[0]
          - solve(ln_ct, *setup(bind=BIND - d))[0]) / 2e-4
    assert abs(fd - sens[i]) < 1e-4
far = solve(ln_ct + 41, ln_ni, ln_k)[0] - solve(ln_ct + 40, ln_ni, ln_k)[0]
assert abs(far - 1 / 8) < 1e-3

# Neglected effect: electron degeneracy


def degenerate_state(eta):
    holes = nv * np.exp(-eta - GAP / tau)
    ions = fermi_density(eta) - holes
    total = ions + np.sum(SIZES * SITES * WAYS * (ions / SITES)**SIZES
                          * np.exp(SIZES * eta + BIND / tau))
    return ions, total


eta = brentq(lambda e: degenerate_state(e)[1] / TOTAL - 1,
             np.log(ni / nc) + 0.01, 3)
c_fermi = degenerate_state(eta)[0]

# Neglected effect: linear electron screening of ions, plus electron shift.
# Rough classical estimate: Boltzmann electrons, no electron-electron term and
# no screening by ions; the resulting c is about 2 Nc, where electrons degenerate


def kappa(el_au):
    return np.sqrt(4 * np.pi * el_au / (EPS * tau_au))


def pair_shift(ions, el):
    return -kappa(el * BOHR_CM**3) / (2 * EPS) * (1 + ions / (2 * el))


n_au, c_au = n * BOHR_CM**3, c * BOHR_CM**3
kap = kappa(n_au)
induced = -quad(lambda r: kap**2 * np.exp(-kap * r) / EPS, 0, 50 / kap)[0]
energy = lambda el: -c_au * kappa(el) / (2 * EPS)
electron_part = (energy(n_au*(1+1e-4)) - energy(n_au*(1-1e-4))) / (2e-4*n_au)
assert abs((induced / 2 + electron_part) / pair_shift(c, n) - 1) < 1e-6


def screened_ln_total(x):
    ions = np.exp(x)
    el = ions / 2 + np.hypot(ions / 2, ni)
    pair = x + np.log(el) + pair_shift(ions, el) / tau_au
    return logsumexp(np.append(np.log(SIZES) + ln_k + SIZES * pair, x))


grid = [screened_ln_total(x) for x in np.linspace(ln_ct - 6, ln_ct, 300)]
assert np.all(np.diff(grid) > 0)
c_screen = np.exp(brentq(lambda x: screened_ln_total(x) - ln_ct,
                         ln_ct - 6, ln_ct))

# Smallest screening length, in donor Bohr radii, that still binds an electron


def outer_slope(length):
    sol = solve_ivp(lambda r, y: [y[1], -2 * length * np.exp(-r) / r * y[0]],
                    (1e-6, 30), [1e-6, 1.0], rtol=1e-8, atol=1e-10)
    return sol.y[1, -1]


critical = brentq(outer_slope, 0.5, 1.2, xtol=1e-6)
bohr_nm = BOHR_CM * 1e7
screen_nm = bohr_nm / kap
donor_nm = EPS / MASS_DONOR * bohr_nm
assert screen_nm < critical * donor_nm


def density(**changes):
    return np.exp(solve(ln_ct, *setup(**changes))[0])


print(f"Temperature: {TEMP:.0f} K; thermal energy: {tau:.5f} eV")
print(f"Total donors: {TOTAL:.3e} cm^-3; host sites: {SITES:.3e} cm^-3")
print(f"Gap: {GAP:.2f} eV; relative permittivity: {EPS:.1f}")
print(f"Masses (m_e): electron DOS {MASS_E}, hole DOS {MASS_H}, donor {MASS_DONOR}")
print(f"Nc: {nc:.4e} cm^-3; Nv: {nv:.4e} cm^-3; ni: {ni:.4e} cm^-3")
print(f"Bracket for c: {np.exp(bracket[0]):.4e} to {np.exp(bracket[1]):.4e} cm^-3")
for i, (x, r) in enumerate(history):
    print(f"Iterate {i}: c = {np.exp(x):.8e} cm^-3, log residual = {r:.2e}")
print(f"Bisections used: {bisections}")
print(f"Newton steps from c = total: log residual {steps_log}, plain {steps_plain}")
print(f"Free donors: {c:.5e} cm^-3 = {c * 1e-24:.5e} angstrom^-3")
print(f"Active fraction: {c / TOTAL:.4f}")
print(f"Electrons: {n:.5e} cm^-3; holes: {p:.3e} cm^-3")
for m in SIZES:
    print(f"Size {m}: B = {BIND[m-1]:.1f} eV, ways {WAYS[m-1]}, "
          f"density {clusters[m-1]:.4e} cm^-3, donor share {share[m]:.4f}")
print(f"Log slope: {slope:.4f}; log curvature: {curvature:.4f}")
print(f"Real roots in n: {real_roots}; roots with c > 0: "
      f"{poly.count_roots(sp.Rational(float(ni / UNIT)), None)}")
print(f"d ln c / d ln total: {response:.4f}; formal limit check: {far:.4f}")
print(f"d ln c / d B_4: {sens[3]:.3f} per eV")
print(f"Largest free-energy slope, in tau: {max(map(abs, forces)):.1e}")
for ct in (1e19, 1e20, 5e20, 1e21):
    cc = np.exp(solve(np.log(ct), ln_ni, ln_k)[0])
    print(f"Total {ct:.0e} cm^-3: free {cc:.4e} cm^-3, fraction {cc / ct:.4f}")
print(f"With Fermi statistics: c = {c_fermi:.4e} cm^-3, "
      f"Fermi level - band edge = {eta * tau:.4f} eV")
print(f"With linear screening, Boltzmann electrons: c = {c_screen:.4e} cm^-3")
print(f"Screening shift per ion-electron pair at model c: "
      f"{pair_shift(c, n) * HARTREE:.4f} eV")
print(f"Ion screening energy / tau: {kap / (2 * EPS) / tau_au:.3f}")
print(f"Tenfold vacancies: c = {density(bind=BIND + tau*np.log(10)):.4e} cm^-3")
print(f"Gap smaller by 0.1 eV, same B_m: c = {density(gap=GAP - 0.1):.4e} cm^-3")
for temp in (900, 1300):
    print(f"Equilibrium at {temp} K: c = {density(temp=temp):.4e} cm^-3")
print(f"Total donors / host sites: {TOTAL / SITES:.4f}")
print(f"Screening length: {screen_nm:.3f} nm; donor Bohr radius: {donor_nm:.3f} nm")
print(f"Binding threshold: {critical:.4f} Bohr radii = {critical*donor_nm:.3f} nm")
print("PASS")
```

It prints:

```
Temperature: 1100 K; thermal energy: 0.09479 eV
Total donors: 5.000e+20 cm^-3; host sites: 5.000e+22 cm^-3
Gap: 0.80 eV; relative permittivity: 11.7
Masses (m_e): electron DOS 1.1, hole DOS 1.0, donor 0.26
Nc: 2.0327e+20 cm^-3; Nv: 1.7619e+20 cm^-3; ni: 2.7821e+18 cm^-3
Bracket for c: 5.4060e+16 to 1.5966e+20 cm^-3
Iterate 0: c = 1.59664315e+20 cm^-3, log residual = 4.76e-01
Iterate 1: c = 1.47740899e+20 cm^-3, log residual = 2.44e-02
Iterate 2: c = 1.47083699e+20 cm^-3, log residual = 9.16e-05
Iterate 3: c = 1.47081224e+20 cm^-3, log residual = 1.31e-09
Iterate 4: c = 1.47081224e+20 cm^-3, log residual = -1.42e-14
Bisections used: 0
Newton steps from c = total: log residual 6, plain 15
Free donors: 1.47081e+20 cm^-3 = 1.47081e-04 angstrom^-3
Active fraction: 0.2942
Electrons: 1.47134e+20 cm^-3; holes: 5.261e+16 cm^-3
Size 1: B = -0.6 eV, ways 4, density 7.5909e+17 cm^-3, donor share 0.0015
Size 2: B = 0.2 eV, ways 6, density 1.1218e+19 cm^-3, donor share 0.0449
Size 3: B = 0.9 eV, ways 4, density 2.5655e+19 cm^-3, donor share 0.1539
Size 4: B = 1.7 eV, ways 1, density 6.3189e+19 cm^-3, donor share 0.5055
Log slope: 5.4426; log curvature: 9.2673
Real roots in n: 3; roots with c > 0: 1
d ln c / d ln total: 0.1837; formal limit check: 0.1250
d ln c / d B_4: -0.980 per eV
Largest free-energy slope, in tau: 3.8e-08
Total 1e+19 cm^-3: free 9.9957e+18 cm^-3, fraction 0.9996
Total 1e+20 cm^-3: free 8.8650e+19 cm^-3, fraction 0.8865
Total 5e+20 cm^-3: free 1.4708e+20 cm^-3, fraction 0.2942
Total 1e+21 cm^-3: free 1.6529e+20 cm^-3, fraction 0.1653
With Fermi statistics: c = 1.3201e+20 cm^-3, Fermi level - band edge = -0.0193 eV
With linear screening, Boltzmann electrons: c = 4.2624e+20 cm^-3
Screening shift per ion-electron pair at model c: -0.1430 eV
Ion screening energy / tau: 1.006
Tenfold vacancies: c = 1.0753e+20 cm^-3
Gap smaller by 0.1 eV, same B_m: c = 1.4703e+20 cm^-3
Equilibrium at 900 K: c = 8.0667e+19 cm^-3
Equilibrium at 1300 K: c = 2.1847e+20 cm^-3
Total donors / host sites: 0.0100
Screening length: 0.645 nm; donor Bohr radius: 2.381 nm
Binding threshold: 0.8399 Bohr radii = 2.000 nm
PASS
```
